# Transverse momentum, oxide mass and tunnelling current from a silicon channel: test program

```python
"""Tunnelling from an emitter (in-plane mass m_t) into an oxide (mass m_ox).
Result under test: with conserved transverse wave vector k and fixed
longitudinal energy, the barrier phi becomes phi - gamma*E_t, where
E_t = hbar^2 k^2/(2 m_t) and gamma = 1 - m_t/m_ox.  For one subband filled to
depth E_K at 0 K the current changes by G = (exp(s)-1)/s, s = gamma*E_K/d,
d = hbar*q*F/(2*sqrt(2*m_ox*phi)).  For a deeply filled bulk band the current
changes by m_ox/m_t.  Energies in eV, lengths in nm, masses in units of m0,
fields in V/nm (1 V/nm = 10 MV/cm).
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron, lil_matrix
from scipy.sparse.linalg import eigsh
from scipy.special import airy, ai_zeros

q = const.e
H = const.hbar**2 / (2 * const.m_e) / q * 1e18   # hbar^2/(2 m0), eV nm^2
KB = const.k / q                               # eV/K

# Rough parameters: (100) silicon channel, SiO2 tunnel oxide
field, thickness, phi = 1.0, 5.0, 2.9
m_ox, m_t, m_l = 0.42, 0.19, 0.916
eps_ox, eps_si, eps_optical = 3.9, 11.7, 2.1
temperature, valleys = 300.0, 2
band_offset, breakdown = 3.15, 1.2
acceptors, band_bending = 3e17, 1.0             # cm^-3, V
nonparabolicity, lattice_constant = 0.5, 0.543   # 1/eV, nm

nodes, weights = np.polynomial.legendre.leggauss(80)
theta, theta_w = np.pi * (nodes + 1) / 2, np.pi * weights / 2
unit, unit_w = np.polynomial.legendre.leggauss(240)
unit, unit_w = (unit + 1) / 2, unit_w / 2


def exponent_numeric(k, F=field, mo=m_ox, mt=m_t, barrier=phi, image=0.0):
    """Twice the integral of kappa, from the two dispersion relations."""
    k = np.asarray(k, float)[..., None]
    total_energy = H * k**2 / mt
    top = barrier + H * k**2 / mo - total_energy
    middle = top / (2 * F)
    half = np.sqrt(top**2 - 4 * F * image) / (2 * F)
    x = middle - half * np.cos(theta)
    excess = np.maximum(top - F * x - image / x, 0)
    kappa = np.sqrt(mo * excess / H)
    return 2 * np.sum(theta_w * half * np.sin(theta) * kappa, axis=-1)


def exponent_closed(barrier, F=field, mo=m_ox):
    return 4 / 3 * np.sqrt(mo / H) * barrier**1.5 / F


def filling_depth(density, mt=m_t):
    return density * 2 * np.pi * H / (valleys * mt)


def current_ratio(log_boost, depth, T=0.0, mt=m_t):
    """Occupation-weighted mean of the boost, summed over the k plane."""
    kT = KB * T
    k_max = np.sqrt(mt * (depth + 40 * kT) / H)
    k = k_max * unit
    if T == 0:
        occupation = np.ones_like(k)
    else:
        mu = depth + kT * np.log(-np.expm1(-depth / kT))
        occupation = 1 / (1 + np.exp((H * k**2 / mt - mu) / kT))
    w = unit_w * k * occupation
    return np.sum(w * np.exp(log_boost(k))) / np.sum(w)


def boost(**options):
    return lambda k: (exponent_numeric(0.0, **options)
                      - exponent_numeric(k, **options))


def sheet_density(F):
    return const.epsilon_0 * eps_ox * F * 1e9 / q * 1e-18   # nm^-2


gamma = 1 - m_t / m_ox
density = sheet_density(field)
depth = filling_depth(density)
k_fermi = np.sqrt(m_t * depth / H)

# Test: decay of a two-dimensional eigenstate with position-dependent mass
step, nx, n_well, ny, k_test = 0.05, 120, 30, 16, 2.0
step_y = 2 * np.pi / k_test / ny
bond_mass = np.where(np.arange(nx + 1) <= n_well, m_l, m_ox)
hop = H / (bond_mass * step**2)
in_oxide = np.arange(nx) >= n_well
normal_part = diags([hop[:-1] + hop[1:] + phi * in_oxide,
                     -hop[1:-1], -hop[1:-1]], [0, 1, -1])
ring = lil_matrix((ny, ny))
for j in range(ny):
    ring[j, j] = 2 / step_y**2
    ring[j, (j + 1) % ny] = ring[j, (j - 1) % ny] = -1 / step_y**2
plane_part = diags(H / np.where(in_oxide, m_ox, m_t))
hamiltonian = (kron(normal_part, identity(ny))
               + kron(plane_part, ring.tocsr())).tocsc()
start = np.random.default_rng(1).normal(size=nx * ny)
levels, states = eigsh(hamiltonian, k=5, sigma=0.0, v0=start)
chosen = None
for i in np.argsort(levels):
    wave = states[:, i].reshape(nx, ny)
    if ny * np.sum(wave.mean(axis=1)**2) < 1e-6:
        chosen = i
        break
assert chosen is not None
amplitude = np.linalg.norm(wave, axis=1)
kappa_2d = np.log(amplitude[40] / amplitude[70]) / (30 * step)
e_t_test = H * k_test**2 / m_t
e_long = levels[chosen] - e_t_test
kappa_formula = np.sqrt(m_ox * (phi - e_long - gamma * e_t_test) / H)
kappa_uncoupled = np.sqrt(m_ox * (phi - e_long) / H)
assert abs(kappa_2d / kappa_formula - 1) < 0.01     # lattice error
assert abs(kappa_2d / kappa_uncoupled - 1) > 0.05

# Test: closed WKB exponent, for lowering and for raising
for mt in (0.19, 0.42, 0.80):
    e_t = H * k_fermi**2 / mt
    closed = exponent_closed(phi - (1 - mt / m_ox) * e_t)
    assert abs(exponent_numeric(k_fermi, mt=mt) / closed - 1) < 1e-5
assert exponent_numeric(k_fermi) < exponent_numeric(0.0)
assert exponent_numeric(k_fermi, mt=0.80) > exponent_numeric(0.0)
# Same total energy, all of it longitudinal: easier tunnelling
assert exponent_numeric(k_fermi) > exponent_numeric(0.0, barrier=phi - depth)
# A heavier oxide has a lower effective barrier but a larger exponent
heavy_barrier = phi - (1 - m_t / 0.50) * depth
heavy_exponent = float(exponent_numeric(k_fermi, mo=0.50))
assert heavy_barrier < phi - gamma * depth
assert heavy_exponent > exponent_numeric(k_fermi)

# Test: current ratio at 0 K and its independence of field
d = field / (2 * np.sqrt(m_ox * phi / H))
s = gamma * depth / d
ratio_formula = np.expm1(s) / s
ratio_cold = current_ratio(boost(), depth)
assert abs(ratio_cold / ratio_formula - 1) < 0.01   # linearized exponent
ratio_low_field = current_ratio(boost(F=0.7),
                                filling_depth(sheet_density(0.7)))
assert abs(ratio_low_field / ratio_cold - 1) < 0.01
ratio_warm = current_ratio(boost(), depth, temperature)
ratio_hot = current_ratio(boost(), depth, 358.0)
assert current_ratio(boost(mt=0.80), filling_depth(density, 0.80),
                     mt=0.80) < 1


# Test: bulk emitter, explicit integral over total and transverse energy
def bulk_ratio(mt, F, fermi_depth):
    u = fermi_depth * unit[:, None]
    e_t = (fermi_depth - u) * unit[None, :]
    w = unit_w[:, None] * unit_w[None, :] * (fermi_depth - u)

    def current(mass_ratio):
        S = exponent_closed(phi + u + mass_ratio * e_t, F)
        return np.sum(w * np.exp(exponent_closed(phi, F) - S))
    return current(mt / m_ox) / current(1.0)


bulk_deep = bulk_ratio(m_t, 0.5, 2.0)
assert abs(bulk_deep / (m_ox / m_t) - 1) < 1e-3
assert abs(bulk_ratio(0.80, 0.5, 2.0) / (m_ox / 0.80) - 1) < 1e-3
bulk_shallow = bulk_ratio(m_t, field, 0.2)
assert 1 < bulk_shallow < m_ox / m_t

# Triangular-well subbands, using the mean field in the inversion layer
mean_field = field * eps_ox / eps_si / 2
zeros = -ai_zeros(2)[0]


def subband(mass, n):
    return zeros[n] * (H * mean_field**2 / mass)**(1 / 3)


e1, e2, e_four = subband(m_l, 0), subband(m_l, 1), subband(m_t, 0)


# Exact transmission of the linear barrier with outgoing Airy wave
def exact_transmission(k):
    barrier = phi - gamma * H * np.asarray(k)**2 / m_t
    alpha = (m_ox * field / H)**(1 / 3)
    ai, aip, bi, bip = airy(alpha * barrier / field)
    value, slope = bi + 1j * ai, -alpha * (bip + 1j * aip)
    k_in = np.sqrt(m_l * e1 / H)
    incoming = (value - 1j * m_l / (k_in * m_ox) * slope) / 2
    return alpha / np.pi / m_ox / (k_in / m_l * np.abs(incoming)**2)


ratio_exact = current_ratio(
    lambda k: np.log(exact_transmission(k) / exact_transmission(0.0)),
    depth, temperature)
assert abs(ratio_exact / ratio_warm - 1) < 0.03     # slowly varying prefactor

# Sizes of neglected effects
coulomb = q / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
image = (coulomb / (4 * eps_optical)
         * (eps_si - eps_optical) / (eps_si + eps_optical))
ratio_image = current_ratio(boost(image=image), depth, temperature)
ratio_mass = current_ratio(boost(mo=0.50), depth, temperature)
ratio_random = current_ratio(
    lambda k: exponent_closed(phi) - exponent_closed(phi - H * k**2 / m_t),
    depth, temperature)


def nonparabolic_boost(k):
    kinetic = H * k**2 / m_t
    a = nonparabolicity
    energy = (np.sqrt(1 + 4 * a * kinetic) - 1) / (2 * a)
    return exponent_closed(phi) - exponent_closed(
        phi + H * k**2 / m_ox - energy)


ratio_nonparabolic = current_ratio(nonparabolic_boost, depth)
depletion = np.sqrt(2 * const.epsilon_0 * eps_si * band_bending
                    * acceptors * 1e6 / q) * 1e-18
ratio_depletion = current_ratio(
    boost(), filling_depth(density - depletion), temperature)

kT = KB * temperature
dos_two = 2 * m_t / (2 * np.pi * H)
dos_four = 4 * np.sqrt(m_t * m_l) / (2 * np.pi * H)


def populations(mu):
    return np.array([g * kT * np.logaddexp(0, (mu - e) / kT) for g, e in
                     ((dos_two, e1), (dos_two, e2), (dos_four, e_four))])


mu_all = brentq(lambda mu: populations(mu).sum() - density, -1, 2)
shares = populations(mu_all) / density
k_grid = np.sqrt(m_t * 1.3 / H) * unit
coupled = uncoupled = 0.0
for level in (e1, e2):
    barrier = phi - (level - e1)
    f = 1 / (1 + np.exp((level + H * k_grid**2 / m_t - mu_all) / kT))
    w = unit_w * k_grid * f
    coupled += np.sum(w * np.exp(-exponent_numeric(k_grid, barrier=barrier)))
    uncoupled += np.sum(w) * np.exp(-exponent_numeric(0.0, barrier=barrier))
ratio_subbands = coupled / uncoupled
k_valley = 0.85 * 2 * np.pi / lattice_constant
valley_cost = H * k_valley**2 / m_ox
kappa0 = np.sqrt(m_ox * phi / H)
penetration = (m_l * mean_field / H) * (m_ox / (m_l * kappa0))**2 / (2*kappa0)

# Rough current: charge times attempt rate times WKB factor
momentum = np.sqrt(2 * m_l * const.m_e * e1 * q)
attempt = q * mean_field * 1e9 / (2 * momentum)
wkb_zero = np.exp(-exponent_closed(phi))
j_plain = q * density * 1e14 * attempt * wkb_zero
j_coupled = j_plain * ratio_warm


def show(label, value, unit_name="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit_name}".rstrip())


show("Oxide field", field * 10, "MV/cm")
show("Oxide thickness", thickness, "nm")
show("Barrier from lowest subband", phi, "eV")
show("Oxide mass", m_ox, "m0")
show("Emitter in-plane mass", m_t, "m0")
show("Emitter normal mass", m_l, "m0")
show("Temperature", temperature, "K")
show("2D test, transverse energy", e_t_test, "eV")
show("2D test, decay constant from eigenstate", kappa_2d, "1/nm")
show("2D test, decay constant from formula", kappa_formula, "1/nm")
show("2D test, decay constant without coupling", kappa_uncoupled, "1/nm")
show("gamma = 1 - m_t/m_ox", gamma)
show("Sheet density", density * 1e14, "cm^-2")
show("Filling depth E_K", depth, "eV")
show("Barrier lowering at E_K", gamma * depth * 1000, "meV")
show("Effective barrier at E_K", phi - gamma * depth, "eV")
show("Barrier rise at fixed total energy, E_K", m_t/m_ox*depth*1000, "meV")
show("Energy scale d", d * 1000, "meV")
show("WKB exponent at k = 0", exponent_closed(phi))
show("WKB exponent at E_K", float(exponent_numeric(k_fermi)))
show("Single-electron gain at E_K",
     float(np.exp(boost()(k_fermi))))
show("s = gamma E_K/d", s)
show("Current ratio, 0 K, formula", ratio_formula)
show("Current ratio, 0 K, full exponent", ratio_cold)
show("Current ratio, 0 K, at 7 MV/cm", ratio_low_field)
show("Current ratio, 300 K", ratio_warm)
show("Attempt rate, rough", attempt, "1/s", 2)
show("Current density without coupling, rough", j_plain, "A/cm^2", 2)
show("Current density with coupling, rough", j_coupled, "A/cm^2", 2)
show("Oxide mass 0.50 m0: effective barrier at E_K", heavy_barrier, "eV")
show("Oxide mass 0.50 m0: WKB exponent at E_K", heavy_exponent)
show("Bulk ratio limit m_ox/m_t", m_ox / m_t)
show("Bulk ratio, 5 MV/cm, filled 2 eV deep", bulk_deep)
show("Bulk ratio, 10 MV/cm, filled 0.2 eV deep", bulk_shallow)
show("Tunnel path at k = 0", phi / field, "nm")
show("Oxide voltage", field * thickness, "V")
show("Field / rough breakdown field of 12 MV/cm", field / breakdown)
show("Estimated lowest subband energy", e1, "eV", 3)
show("Band offset minus subband energy", band_offset - e1, "eV", 3)
show("Ratio with exact transmission, 300 K", ratio_exact)
show("Exact transmission / WKB factor, k = 0",
     float(exact_transmission(0.0) / wkb_zero), "", 3)
show("Ratio with image force, 300 K", ratio_image)
show("Ratio with oxide mass 0.50 m0, 300 K", ratio_mass)
show("Ratio at 358 K", ratio_hot)
show("Ratio with only transverse energy nonparabolic, 0 K", ratio_nonparabolic)
show("Depletion share of field charge", 100 * depletion / density, "%", 2)
show("Ratio with depletion charge, 300 K", ratio_depletion)
show("Triangular well, electrons in second two-fold subband", 100 * shares[1], "%", 2)
show("Triangular well, electrons in four-fold valleys", 100 * shares[2], "%", 2)
show("Triangular well, ratio with two two-fold subbands, 300 K", ratio_subbands)
show("Four-fold valley transverse cost, parabolic", valley_cost, "eV", 2)
show("Triangular well, bound-state probability in oxide", 100 * penetration, "%", 2)
show("Ratio if all transverse energy helps, 300 K", ratio_random)
print("ALL CHECKS PASSED")
```

It prints:

```
Oxide field: 10 MV/cm
Oxide thickness: 5 nm
Barrier from lowest subband: 2.9 eV
Oxide mass: 0.42 m0
Emitter in-plane mass: 0.19 m0
Emitter normal mass: 0.916 m0
Temperature: 300 K
2D test, transverse energy: 0.8021 eV
2D test, decay constant from eigenstate: 5.035 1/nm
2D test, decay constant from formula: 5.053 1/nm
2D test, decay constant without coupling: 5.512 1/nm
gamma = 1 - m_t/m_ox: 0.5476
Sheet density: 2.155e+13 cm^-2
Filling depth E_K: 0.1358 eV
Barrier lowering at E_K: 74.35 meV
Effective barrier at E_K: 2.826 eV
Barrier rise at fixed total energy, E_K: 61.42 meV
Energy scale d: 88.43 meV
WKB exponent at k = 0: 21.86
WKB exponent at E_K: 21.03
Single-electron gain at E_K: 2.306
s = gamma E_K/d: 0.8408
Current ratio, 0 K, formula: 1.568
Current ratio, 0 K, full exponent: 1.564
Current ratio, 0 K, at 7 MV/cm: 1.565
Current ratio, 300 K: 1.68
Attempt rate, rough: 5.2e+13 1/s
Current density without coupling, rough: 0.058 A/cm^2
Current density with coupling, rough: 0.097 A/cm^2
Oxide mass 0.50 m0: effective barrier at E_K: 2.816 eV
Oxide mass 0.50 m0: WKB exponent at E_K: 22.82
Bulk ratio limit m_ox/m_t: 2.211
Bulk ratio, 5 MV/cm, filled 2 eV deep: 2.211
Bulk ratio, 10 MV/cm, filled 0.2 eV deep: 1.447
Tunnel path at k = 0: 2.9 nm
Oxide voltage: 5 V
Field / rough breakdown field of 12 MV/cm: 0.8333
Estimated lowest subband energy: 0.245 eV
Band offset minus subband energy: 2.9 eV
Ratio with exact transmission, 300 K: 1.695
Exact transmission / WKB factor, k = 0: 0.772
Ratio with image force, 300 K: 1.695
Ratio with oxide mass 0.50 m0, 300 K: 1.928
Ratio at 358 K: 1.729
Ratio with only transverse energy nonparabolic, 0 K: 1.507
Depletion share of field charge: 9.1 %
Ratio with depletion charge, 300 K: 1.616
Triangular well, electrons in second two-fold subband: 1.5 %
Triangular well, electrons in four-fold valleys: 11 %
Triangular well, ratio with two two-fold subbands, 300 K: 1.546
Four-fold valley transverse cost, parabolic: 8.8 eV
Triangular well, bound-state probability in oxide: 0.23 %
Ratio if all transverse energy helps, 300 K: 2.795
ALL CHECKS PASSED
```
